**Electrorotation torque on a homogeneous leaky sphere**

The program tests T = 4πε_m a³E²ΔK ωτ/(1+ω²τ²) for a sphere of radius a in a field of magnitude E turning at angular frequency ω; ε and σ are permittivity and conductivity, with p for the particle and m for the medium. Here τ = (ε_p+2ε_m)/(σ_p+2σ_m), and ΔK is the low-frequency minus the high-frequency limit of the dipole factor K. It solves the field problem on a radial mesh, integrates the Maxwell stress and the force on the interface charge, and asserts that both agree with the formula in five cases. It also asserts that the torque follows the field when the particle's charge relaxes faster than the medium's, and that a numerical search finds the peak at ω = 1/τ. Further assertions cover the surface-conductance rule, the viscous torque, the slip law and the threshold of spontaneous rotation. For a 5 µm TiO2 sphere with rough typical parameters, the output shows a peak of 76 rpm with the field at 42 kHz in dilute water, and 82 rpm against it at 309 kHz in saltier water. The largest difference between the stress torque and the formula is 3.4×10⁻⁵ in units of ε_m a³E².

## Verification by program

```python
# Electrorotation of a homogeneous leaky sphere.
# Result under test (torque along the rotation axis of the field):
#   T = 4 pi eps_m a^3 E^2 dK w tau / (1 + w^2 tau^2)
#   tau = (eps_p + 2 eps_m) / (sig_p + 2 sig_m)
#   dK = 3 (sig_p eps_m - sig_m eps_p) / ((sig_p + 2 sig_m)(eps_p + 2 eps_m))
# a: radius, E: magnitude of the rotating field, w: its angular frequency,
# eps, sig: permittivity and conductivity of particle (p) and medium (m).
# T > 0 means that the particle is driven in the sense of the field.
# Time factor exp(+i w t). A spinning particle feels w minus its own spin.
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann, g as gravity
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar


def relaxation_time(eps_p, sig_p, eps_m, sig_m):
    return (eps_p + 2 * eps_m) / (sig_p + 2 * sig_m)


def delta_k(eps_p, sig_p, eps_m, sig_m):
    return (3 * (sig_p * eps_m - sig_m * eps_p)
            / ((sig_p + 2 * sig_m) * (eps_p + 2 * eps_m)))


def reduced_torque(omega, case):
    """Derived torque divided by eps_m a^3 E^2."""
    s = omega * relaxation_time(*case)
    return 4 * np.pi * delta_k(*case) * s / (1 + s * s)


# ---- independent road: finite-volume field, then surface quadrature ----
def radial_field(omega, case, n):
    """Solve div(kappa grad phi) = 0 for phi = -R(r) cos(theta), a = 1.
    The grid is uniform in x = ln r, with a node on the interface."""
    eps_p, sig_p, eps_m, sig_m = case
    kp, km = sig_p + 1j * omega * eps_p, sig_m + 1j * omega * eps_m
    h = 1.0 / n
    x = np.arange(-5 * n, 5 * n + 1) * h
    x_face = x[:-1] + h / 2
    k_face = np.where(x_face < 0, kp, km)
    flux = np.exp(x_face) * k_face / h
    mass = h * (k_face[:-1] * np.exp(x[1:-1] - h / 4)
                + k_face[1:] * np.exp(x[1:-1] + h / 4))
    band = np.zeros((3, x.size), complex)
    band[1, 0] = band[1, -1] = 1
    band[1, 1:-1] = -flux[:-1] - flux[1:] - mass
    band[0, 2:] = flux[1:]
    band[2, :-2] = flux[:-1]
    rhs = np.zeros(x.size, complex)
    rhs[-1] = np.exp(x[-1])
    return x, solve_banded((1, 1), band, rhs), h


nodes, weights = np.polynomial.legendre.leggauss(8)
azimuth = 2 * np.pi * np.arange(16) / 16
cos_t, phi = np.meshgrid(nodes, azimuth, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
normals = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t],
                   axis=-1).reshape(-1, 3)
solid_angle = np.repeat(weights, 16) * 2 * np.pi / 16
field_phasor = np.array([1, -1j, 0])  # turns from x towards y


def surface_torque(radial, tangential, phase):
    """Integral of (n x E)_z times a surface density, at one instant."""
    turn = np.exp(1j * phase)
    density = np.real(radial * (normals @ field_phasor) * turn)
    field = np.real(tangential * field_phasor * turn)
    lever = np.cross(normals, np.broadcast_to(field, normals.shape))[:, 2]
    return np.sum(solid_angle * density * lever)


def stress_torque(omega, case, n=400, phase=0.0):
    """Maxwell stress on a sphere in the liquid, over eps_m a^3 E^2."""
    x, R, h = radial_field(omega, case, n)
    j = 5 * n + n // 2
    r = np.exp(x[j])
    slope = (R[j + 1] - R[j - 1]) / (2 * h * r)
    return r**3 * surface_torque(slope, R[j] / r, phase)


def charge_torque(omega, case, n=400, phase=0.0):
    """Force of the tangential field on the free interface charge."""
    x, R, h = radial_field(omega, case, n)
    j = 5 * n
    outside = (-3 * R[j] + 4 * R[j + 1] - R[j + 2]) / (2 * h)
    inside = (3 * R[j] - 4 * R[j - 1] + R[j - 2]) / (2 * h)
    free_charge = outside - case[0] / case[2] * inside
    return surface_torque(free_charge, R[j], phase)


# ---- example inputs: rough typical values for TiO2 in water ----
radius = 5e-6            # m
surface_conductance = 1e-9   # S
eps_r_p, eps_r_m = 100.0, 78.0
field = 1e4              # V/m
viscosity = 0.9e-3       # Pa s
temperature = 298.0      # K
sig_p = 2 * surface_conductance / radius
eps_p, eps_m = eps_r_p * epsilon_0, eps_r_m * epsilon_0
media = {"dilute": 1e-4, "salted": 2e-3}  # S/m
cases = {name: (eps_p, sig_p, eps_m, s) for name, s in media.items()}

# Torque law, both forms of the torque, and the rule for the direction.
# The third case conducts better than its liquid but relaxes more slowly.
slow_conductor = (eps_p, sig_p, eps_m, 3.5e-4)
assert slow_conductor[1] > slow_conductor[3]
insulating = (3 * epsilon_0, 1e-5, eps_m, 1e-3)
leaky_in_oil = (10 * epsilon_0, 1e-6, 3 * epsilon_0, 1e-8)
largest_error = 0.0
for case in [*cases.values(), slow_conductor, insulating, leaky_in_oil]:
    faster_particle = case[0] / case[1] < case[2] / case[3]
    for ratio in (0.2, 1.0, 4.0):
        w = ratio / relaxation_time(*case)
        expected = reduced_torque(w, case)
        for instant in (0.0, 0.7):
            direct = stress_torque(w, case, phase=instant)
            largest_error = max(largest_error, abs(direct - expected))
            assert abs(direct - expected) < 5e-4
            assert abs(charge_torque(w, case, phase=instant)
                       - expected) < 2e-3
            assert (direct > 0) == faster_particle
equal_times = (eps_p, 1e-3 * eps_r_p / eps_r_m, eps_m, 1e-3)
assert abs(stress_torque(1e6, equal_times)) < 1e-6

# Position of the peak, from a search on the numerical torque.
peak_search = {}
for name, case in cases.items():
    best = minimize_scalar(lambda u: -abs(stress_torque(10**u, case)),
                           bounds=(4, 8), method="bounded",
                           options={"xatol": 1e-7})
    peak_search[name] = 10**best.x
    assert abs(peak_search[name] * relaxation_time(*case) - 1) < 1e-3


# Thin conducting skin: three-region solution against 2 K_s / a.
def skin_dipole(omega, sig_core, sig_medium, thickness=1e-5):
    core = sig_core + 1j * omega * eps_p
    skin = core + surface_conductance / (thickness * radius)
    outer = sig_medium + 1j * omega * eps_m
    b = 1 - thickness
    # unknowns: A (core), B and C (skin: B r + C / r^2), K (outside)
    matrix = np.array([[b, -b, -b**-2, 0],
                       [core, -skin, 2 * skin * b**-3, 0],
                       [0, 1, 1, 1],
                       [0, skin, -2 * skin, -2 * outer]])
    return np.linalg.solve(matrix, np.array([0, 0, 1, outer]))[3]


for sig_m in media.values():
    for w in (3e4, 3e5, 3e6):
        sig_core = 1e-4
        lumped = (eps_p, sig_core + sig_p, eps_m, sig_m)
        k_inf = (eps_p - eps_m) / (eps_p + 2 * eps_m)
        k_debye = k_inf + delta_k(*lumped) / (
            1 + 1j * w * relaxation_time(*lumped))
        assert abs(skin_dipole(w, sig_core, sig_m) - k_debye) < 1e-4

# Viscous torque on a spinning sphere from the Stokes flow around it.
r_s, th, eta_s, spin_s, a_s = sp.symbols("r theta eta Omega a", positive=True)
swirl = spin_s * a_s**3 * sp.sin(th) / r_s**2
stokes = (sp.diff(r_s**2 * sp.diff(swirl, r_s), r_s) / r_s**2
          + sp.diff(sp.sin(th) * sp.diff(swirl, th), th)
          / (r_s**2 * sp.sin(th)) - swirl / (r_s * sp.sin(th))**2)
assert sp.simplify(stokes) == 0
shear = (eta_s * r_s * sp.diff(swirl / r_s, r_s)).subs(r_s, a_s)
drag = sp.integrate(-shear * 2 * sp.pi * a_s**3 * sp.sin(th)**2, (th, 0, sp.pi))
assert sp.simplify(drag - 8 * sp.pi * eta_s * a_s**3 * spin_s) == 0


# Slip law and threshold: integrate interface charge with free spin.
def simulated_spin(case, strength, omega_tau, duration):
    """Return spin times tau; strength = eps_m E^2 |dK| tau / (2 eta)."""
    ep, s_p, em, s_m = case
    tau = relaxation_time(*case)
    rate = strength / (abs(delta_k(*case)) * tau)  # eps_m E^2 / (2 eta)

    def parts(t, u):
        e = np.array([np.cos(omega_tau * t), np.sin(omega_tau * t)])
        dipole = (em * u + (ep - em) * e) / (ep + 2 * em)
        return e, dipole, rate * (dipole[0] * e[1] - dipole[1] * e[0])

    def change(t, u):
        e, dipole, spin = parts(t, u)
        supply = (s_p * (e - dipole) - s_m * (e + 2 * dipole)) / em
        return tau * (spin * np.array([-u[1], u[0]]) + supply)

    run = solve_ivp(change, (0, duration), [0.0, 1e-3],
                    rtol=1e-8, atol=1e-10)
    return tau * parts(run.t[-1], run.y[:, -1])[2]


for case in cases.values():
    sign = np.sign(delta_k(*case))
    for omega_tau in (0.5, 2.0):
        root = brentq(lambda y: y - sign * 0.8 * (omega_tau - y)
                      / (1 + (omega_tau - y)**2), -2, 2)
        assert abs(simulated_spin(case, 0.8, omega_tau, 120) - root) < 1e-5
assert abs(simulated_spin(cases["salted"], 0.9, 0.0, 200)) < 1e-5
assert abs(abs(simulated_spin(cases["salted"], 1.2, 0.0, 200))
           - np.sqrt(0.2)) < 1e-5
assert abs(simulated_spin(cases["dilute"], 1.2, 0.0, 200)) < 1e-5

# ---- worked example ----
rpm = 60 / (2 * np.pi)
drag_coefficient = 8 * np.pi * viscosity * radius**3


def torque(omega, case):
    return case[2] * radius**3 * field**2 * reduced_torque(omega, case)


print("INPUTS (rough typical values, TiO2 sphere in water)")
print(f"radius {radius*1e6:.1f} um; field {field*1e-5:.2f} kV/cm")
print(f"relative permittivity: sphere {eps_r_p:.0f}, water {eps_r_m:.0f}")
print(f"surface conductance {surface_conductance*1e9:.1f} nS")
print(f"sphere conductivity 2Ks/a = {sig_p*1e4:.2f} uS/cm")
print(f"viscosity {viscosity*1e3:.2f} mPa s; temperature {temperature:.0f} K")
print(f"sphere charge relaxation time {eps_p/sig_p*1e6:.3f} us")
print(f"K at high frequency {(eps_p-eps_m)/(eps_p+2*eps_m):.4f}")
print(f"direction reverses at liquid conductivity "
      f"{sig_p*eps_m/eps_p*1e4:.2f} uS/cm")
peak_spin = {}
for name, case in cases.items():
    sig_m, tau = case[3], relaxation_time(*case)
    peak = torque(1 / tau, case)
    peak_spin[name] = peak / drag_coefficient
    print(f"{name.upper()} WATER, conductivity {sig_m*1e4:.1f} uS/cm")
    print(f" liquid charge relaxation time {eps_m/sig_m*1e6:.3f} us")
    print(f" interfacial relaxation time {tau*1e6:.3f} us")
    print(f" K at low frequency {(sig_p-sig_m)/(sig_p+2*sig_m):.4f}; "
          f"dK {delta_k(*case):.4f}")
    print(f" peak frequency 1/(2 pi tau) {1/(2*np.pi*tau)/1e3:.1f} kHz; "
          f"by search {peak_search[name]/(2*np.pi)/1e3:.1f} kHz")
    print(f" peak torque {peak*1e18:.2f} pN um; "
          f"spin {peak_spin[name]*rpm:.1f} rpm")
    for f_khz in (10, 100, 1000):
        spin = torque(2 * np.pi * f_khz * 1e3, case) / drag_coefficient
        print(f" spin at {f_khz} kHz: {spin*rpm:.2f} rpm")

print("NUMERICAL CHECK")
w_peak = 1 / relaxation_time(*cases["dilute"])
coarse, fine = (stress_torque(w_peak, cases["dilute"], n) for n in (200, 400))
print(f"torque/(eps_m a^3 E^2), dilute peak: mesh {fine:.6f}, "
      f"formula {reduced_torque(w_peak, cases['dilute']):.6f}")
print(f"shift on halving the mesh step {abs(fine-coarse):.1e}")
print(f"largest error over all test cases {largest_error:.1e}")

print("NEGLECTED EFFECTS")
diffusivity, gap, heat_conductivity = 2e-9, 200e-6, 0.6
density_p, density_m = 4200.0, 1000.0
print(f"assumed: ion diffusivity {diffusivity*1e12:.0f} um2/s, "
      f"electrode gap {gap*1e6:.0f} um")
print(f"assumed: heat conductivity {heat_conductivity:.1f} W/(m K), "
      f"densities {density_p/1e3:.1f} and {density_m/1e3:.1f} g/cm3")
for name, case in cases.items():
    tau = relaxation_time(*case)
    debye = np.sqrt(diffusivity * eps_m / case[3])
    heating = case[3] * field**2 * gap**2 / (8 * heat_conductivity)
    print(f"{name}: |spin|/field frequency at peak "
          f"{abs(peak_spin[name])*tau:.1e}")
    print(f"{name}: double layer {debye*1e9:.0f} nm, "
          f"{100*debye/radius:.2f} % of radius; heating {heating*1e3:.3f} mK")
    for eps_axis in (86.0, 170.0):  # rough values across and along the axis
        other = (eps_axis * epsilon_0, *case[1:])
        w = 1 / relaxation_time(*other)
        print(f"{name}: if sphere permittivity {eps_axis:.0f}: peak "
              f"{w/(2*np.pi)/1e3:.1f} kHz, "
              f"{torque(w, other)/drag_coefficient*rpm:.1f} rpm")
salted = cases["salted"]
threshold = np.sqrt(2 * viscosity / (eps_m * abs(delta_k(*salted))
                                     * relaxation_time(*salted)))
print(f"salted: field for spontaneous rotation {threshold*1e-5:.1f} kV/cm")
print(f"concentration polarization D/(2 pi a^2) "
      f"{diffusivity/(2*np.pi*radius**2):.1f} Hz")
print(f"thermal rotational diffusion "
      f"{k_boltzmann*temperature/drag_coefficient:.1e} rad2/s")
fastest = max(abs(s) for s in peak_spin.values())
print(f"Reynolds number {density_m*fastest*radius**2/viscosity:.1e}")
settling = 2 * (density_p - density_m) * gravity * radius**2 / (9 * viscosity)
print(f"settling speed {settling*1e6:.0f} um/s")
print(f"extra drag on floor, vertical axis, first image {100/2**3:.1f} %")
print(f"upper bound of field at surface, 3E: {3*field*1e-5:.2f} kV/cm")
print("OK")
```

Printed output:

```
INPUTS (rough typical values, TiO2 sphere in water)
radius 5.0 um; field 0.10 kV/cm
relative permittivity: sphere 100, water 78
surface conductance 1.0 nS
sphere conductivity 2Ks/a = 4.00 uS/cm
viscosity 0.90 mPa s; temperature 298 K
sphere charge relaxation time 2.214 us
K at high frequency 0.0859
direction reverses at liquid conductivity 3.12 uS/cm
DILUTE WATER, conductivity 1.0 uS/cm
 liquid charge relaxation time 6.906 us
 interfacial relaxation time 3.778 us
 K at low frequency 0.5000; dK 0.4141
 peak frequency 1/(2 pi tau) 42.1 kHz; by search 42.1 kHz
 peak torque 22.46 pN um; spin 75.9 rpm
 spin at 10 kHz: 34.09 rpm
 spin at 100 kHz: 54.28 rpm
 spin at 1000 kHz: 6.38 rpm
SALTED WATER, conductivity 20.0 uS/cm
 liquid charge relaxation time 0.345 us
 interfacial relaxation time 0.515 us
 K at low frequency -0.3636; dK -0.4496
 peak frequency 1/(2 pi tau) 308.9 kHz; by search 308.9 kHz
 peak torque -24.39 pN um; spin -82.4 rpm
 spin at 10 kHz: -5.33 rpm
 spin at 100 kHz: -48.26 rpm
 spin at 1000 kHz: -46.46 rpm
NUMERICAL CHECK
torque/(eps_m a^3 E^2), dilute peak: mesh 2.601657, formula 2.601631
shift on halving the mesh step 7.6e-05
largest error over all test cases 3.4e-05
NEGLECTED EFFECTS
assumed: ion diffusivity 2000 um2/s, electrode gap 200 um
assumed: heat conductivity 0.6 W/(m K), densities 4.2 and 1.0 g/cm3
dilute: |spin|/field frequency at peak 3.0e-05
dilute: double layer 118 nm, 2.35 % of radius; heating 0.083 mK
dilute: if sphere permittivity 86: peak 44.6 kHz, 85.5 rpm
dilute: if sphere permittivity 170: peak 33.1 kHz, 39.9 rpm
salted: |spin|/field frequency at peak 4.4e-06
salted: double layer 26 nm, 0.53 % of radius; heating 1.667 mK
salted: if sphere permittivity 86: peak 326.8 kHz, -72.7 rpm
salted: if sphere permittivity 170: peak 242.6 kHz, -118.3 rpm
salted: field for spontaneous rotation 33.5 kV/cm
concentration polarization D/(2 pi a^2) 12.7 Hz
thermal rotational diffusion 1.5e-03 rad2/s
Reynolds number 2.4e-04
settling speed 194 um/s
extra drag on floor, vertical axis, first image 12.5 %
upper bound of field at surface, 3E: 0.30 kV/cm
OK
```
